**Fermi constant from the muon lifetime**

The program extracts the Fermi constant G from 1/τ = G²m⁵c⁴/(192π³) · F(ρ) · [1 + H1 a + H2 a²] in atomic units. Here m is the muon mass, ρ the squared electron-to-muon mass ratio, F the phase-space factor and a = α(m_μ)/π. H1 is computed from virtual, soft and hard photon integrals, while H2 = 6.743 and the lifetime are inputs. The program asserts the Fierz identity, the neutrino tensor, the tree rate, the running logarithm and the mean squared momentum transfer behind the W correction. It also asserts that H1 agrees with its small-mass expansion and approaches 25/8 − π²/2 for a light electron. The output gives rate terms of −187.05 ppm from the factor F, −4234.59 ppm from one loop and +36.99 ppm from two loops. The resulting G is 8.96187 × 10⁻¹⁴ eV Å³, or 1.166378 × 10⁻²³ eV⁻², within the asserted 2 ppm of the tabulated constant, which itself rests on the muon lifetime. Expansions in α(m_μ) and α(0) agree within the asserted 1 ppm of the rate, whereas mixing their coefficients lowers G by 17.3 ppm.

## Numerical check

```python
"""Muon lifetime and the Fermi constant G, with QED corrections.
Result under test (atomic units, c = 1/alpha(0)):
  1/tau = G^2 m^5 c^4/(192 pi^3) F(rho) [1 + H1 a + H2 a^2]
m: muon mass; rho: (electron mass/muon mass)^2; F: phase-space factor;
a: alpha(m_mu)/pi; H1: one-loop coefficient, computed here from virtual
and real photons; H2: supplied two-loop coefficient (MS-bar coupling).
Loop integrals use the muon mass as unit, with hbar = c = 1.
The photon mass and Pauli-Villars mass cancel, so their logs are set to 0.
"""
import numpy as np
from scipy.constants import physical_constants as constants
from scipy.integrate import quad

PI = np.pi
METRIC = np.array([1.0, -1.0, -1.0, -1.0])
ONE = np.eye(4)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
GAMMA = np.array([np.kron(np.diag([1, -1]), np.eye(2)).astype(complex)]
                 + [np.kron(np.array([[0, 1], [-1, 0]]), s) for s in PAULI])
GAMMA5 = 1j * GAMMA[0] @ GAMMA[1] @ GAMMA[2] @ GAMMA[3]
WEAK = GAMMA @ (ONE - GAMMA5)


def grid(low, high, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def slash(vector):
    return np.einsum('...a,aij->...ij', vector * METRIC, GAMMA)


def bar(matrix):
    return GAMMA[0] @ matrix.conj().swapaxes(-1, -2) @ GAMMA[0]


def spin_trace(left, x, right, y):
    return np.einsum('...ij,...ji->...', left @ x @ right, bar(y)).real


def contract(left, right, q, x, y):
    """Spin sum contracted with the neutrino tensor q_a q_b - q^2 g_ab."""
    y = np.broadcast_to(y, (len(q), 4, 4, 4))
    x = np.broadcast_to(x, (len(q), 4, 4, 4))
    xq = np.einsum('na,naij->nij', q * METRIC, x)
    yq = np.einsum('na,naij->nij', q * METRIC, y)
    parts = spin_trace(left[:, None], x, right[:, None], y)
    q_squared = (q * q) @ METRIC
    return spin_trace(left, xq, right, yq) - q_squared * (parts @ METRIC)


def emission(omega, r):
    """omega times the photon energy spectrum, in units of alpha/pi."""
    root = np.sqrt(1 - 2 * omega)
    eta, w_eta = grid(0, np.log(root / r), 26)
    x, w_x = grid(-1, 1, 26)
    zeta = (eta[:, None] * x).ravel()
    weight = ((w_eta * eta)[:, None] * w_x).ravel()
    eta = np.repeat(eta, len(x))
    energy = r * np.cosh(eta)
    minus = r * np.exp(zeta)
    kz = energy - minus
    kx = np.sqrt(np.maximum(minus * (2 * energy - minus) - r * r, 0))
    k = np.stack([energy, kx, 0 * kx, kz], axis=1)
    photon_energy = omega / root
    photon = photon_energy * np.array([1.0, 0, 0, 1.0])
    parent = np.array([root, 0, 0, 0])
    p = np.broadcast_to(parent + photon, k.shape)
    q = parent - k
    left = slash(k) + r * ONE
    right = slash(p) + ONE
    electron_line = (slash(k + photon) + r * ONE)[:, None]
    electron_line = electron_line @ WEAK
    electron_line /= (2 * photon_energy * minus)[:, None, None, None]
    muon_line = WEAK @ (slash(parent) + ONE) / (2 * omega)
    total = np.zeros(len(k))
    for mu in range(4):
        amplitude = GAMMA[mu] @ electron_line - muon_line @ GAMMA[mu]
        total -= METRIC[mu] * contract(left, right, q, amplitude, amplitude)
    measure = weight * r * np.sinh(eta) * minus / 2
    return omega**2 * np.sum(measure * total)


def eikonal(beta, u):
    return (2 * np.arctanh(beta * u) / (beta * u) - 1
            - (1 - beta**2) / (1 - beta**2 * u**2))


def one_loop(r):
    """Return H1 and the tree integral for electron/muon mass ratio r."""
    rho = r * r
    eta, w_eta = grid(0, np.log(1 / r), 32)
    energy, momentum = r * np.cosh(eta), r * np.sinh(eta)
    measure = w_eta * momentum**2
    zero = 0 * eta
    k = np.stack([energy, zero, zero, momentum], axis=1)
    p = np.broadcast_to(np.array([1.0, 0, 0, 0]), k.shape)
    tree = contract(slash(k) + r * ONE, slash(p) + ONE, p - k, WEAK, WEAK)
    norm = np.sum(measure * tree)

    # Virtual photon: vertex integral over one remaining Feynman parameter.
    s, w_s = grid(0, np.log(1 + 1 / rho), 44)
    v, w_v = rho * np.expm1(s), w_s * rho * np.exp(s)
    size = len(v)
    kk, pp = np.repeat(k, size, axis=0), np.repeat(p, size, axis=0)
    vv = np.tile(v, len(k))
    ee = np.repeat(energy, size)
    big_q = (1 - vv)**2 * rho + vv**2 + 2 * vv * (1 - vv) * ee
    left, right = slash(kk) + r * ONE, slash(pp) + ONE
    shift = slash(kk + vv[:, None] * (pp - kk))[:, None]
    lw, rw = left[:, None], right[:, None]
    qq = big_q[:, None, None, None]
    inner = (lw @ WEAK @ rw * np.log(qq) / (2 * qq)
             - (shift @ WEAK @ rw + lw @ WEAK @ shift) / qq
             + shift @ WEAK @ shift / (2 * qq))
    vertex = sum(METRIC[n] * GAMMA[n] @ inner @ GAMMA[n] for n in range(4))
    finite = -0.5 * contract(left, right, pp - kk, vertex, WEAK)
    virtual = finite.reshape(len(k), size) @ w_v
    log_q = np.log(big_q).reshape(len(k), size) @ w_v
    # Vertex logarithm and the two on-shell wave-function factors.
    scalar = -0.25 - 0.5 * log_q - 2.25 + 0.75 * np.log(rho)

    # Soft photon with a vanishing mass, then the subtracted hard spectrum.
    beta = np.tanh(eta)
    soft_limit = eikonal(beta, 1.0)
    s, w_s = grid(0, 18, 100)
    u = np.tanh(s)
    soft = (u**2 * eikonal(beta[:, None], u) - soft_limit[:, None]) @ w_s
    omega_max = (1 - rho) / 2
    soft += soft_limit * np.log(2 * omega_max)
    spectrum_zero = np.sum(measure * tree * soft_limit)
    omega, w_omega = grid(0, omega_max, 28)
    spectrum = np.array([emission(x, r) for x in omega])
    hard = np.sum(w_omega * (spectrum - spectrum_zero) / omega)
    total = np.sum(measure * (tree * (soft + scalar) + virtual)) + hard
    return total / norm, norm


def phase_space(rho):
    return 1 - 8*rho + 8*rho**3 - rho**4 - 12*rho**2*np.log(rho)


def pair(a, b):
    return np.einsum('ij,ajk,kl,bli->ab', slash(a), WEAK, slash(b), bar(WEAK))


# Fierz rearrangement, tested on arbitrary four-vectors.
rng = np.random.default_rng(3)
a1, a2, b1, b2 = rng.normal(size=(4, 4))
lower = np.outer(METRIC, METRIC)
direct = np.sum(pair(a1, b1) * pair(a2, b2) * lower)
exchanged = np.sum(pair(a2, b1) * pair(a1, b2) * lower)
assert abs(direct - exchanged) < 1e-9 * (1 + abs(direct))

# Six axis directions average a quadratic angular tensor exactly.
neutrino_tensor = np.zeros((4, 4), complex)
for axis in range(1, 4):
    for sign in (-1, 1):
        first = np.array([0.5, 0, 0, 0])
        second = first.copy()
        first[axis], second[axis] = sign / 2, -sign / 2
        neutrino_tensor += pair(first, second) / 6
assert np.allclose(neutrino_tensor, np.diag([0, 8/3, 8/3, 8/3]), atol=1e-12)

ratio = constants['electron-muon mass ratio'][0]
rho = ratio**2
factor = phase_space(rho)
h1, tree_integral = one_loop(ratio)
tree_rate = (1/8 * neutrino_tensor[1, 1].real / (8*PI)
             * 2*PI / (2*PI)**3 * tree_integral)
assert abs(tree_rate * 192 * PI**3 / factor - 1) < 1e-9

# Full one-loop integral against its small-mass expansion and limit.
h1_limit = 25/8 - PI**2/2
h1_series = (h1_limit - (9 + 4*PI**2 + 12*np.log(rho))*rho
             + 16*PI**2*rho**1.5)
small_ratio = 1e-3
h1_small, _ = one_loop(small_ratio)
assert abs(h1 - h1_series) < 2e-5, (h1, h1_series)
assert abs(h1_small - h1_limit) < 2e-4, (h1_small, h1_limit)


# Coefficient of the running logarithm from electron vacuum polarization.
def polarization(scale):
    value = quad(lambda x: x*(1-x)*np.log1p(x*(1-x)*scale), 0, 1,
                 epsabs=1e-12, epsrel=1e-11)[0]
    return 2 * value / PI


slope = (polarization(1e10) - polarization(1e8)) / np.log(100)
assert abs(slope - 1/(3*PI)) < 1e-6
alpha_zero = constants['fine-structure constant'][0]
inverse_running = 1/alpha_zero + np.log(rho)/(3*PI)
inverse_used = 135.9
assert abs(inverse_running - inverse_used) < 0.02

# Exercise data and the extraction in atomic units.
lifetime_us = 2.196981
h2 = 6.743
a = 1 / (PI * inverse_used)
one_term, two_term = h1 * a, h2 * a**2
muon_mass = 1 / ratio
light_speed = 1 / alpha_zero
lifetime = lifetime_us * 1e-6 / constants['atomic unit of time'][0]
hartree = constants['Hartree energy in eV'][0]
bohr = constants['Bohr radius'][0] * 1e10
to_ev_a3 = hartree * bohr**3
hbar_c = light_speed * hartree * bohr


def extract(correction):
    rate_factor = muon_mass**5 * light_speed**4 * correction / (192*PI**3)
    return np.sqrt(1 / (lifetime * rate_factor)) * to_ev_a3


g_bare = extract(1)
g_phase = extract(factor)
g_one = extract(factor * (1 + one_term))
g_final = extract(factor * (1 + one_term + two_term))
g_natural = g_final / hbar_c**3
g_table = constants['Fermi coupling constant'][0] * 1e-18
difference = (g_natural / g_table - 1) * 1e6
assert abs(difference) < 2

# The same correction organized with the zero-momentum coupling.
h2_zero = h2 - h1 * np.log(rho) / 3
a_zero = alpha_zero / PI
sum_running = one_term + two_term
sum_zero = h1 * a_zero + h2_zero * a_zero**2
assert abs(sum_running - sum_zero) < 1e-6
g_mixed = extract(factor * (1 + h1*a_zero + h2*a_zero**2))

# First W-propagator correction, averaged over the massless tree spectrum.
weight = lambda x: (1-x)**2 * (1+2*x)
mean_x = quad(lambda x: x*weight(x), 0, 1)[0] / quad(weight, 0, 1)[0]
assert abs(2*mean_x - 3/5) < 1e-12
muon_energy = constants['muon mass energy equivalent in MeV'][0] * 1e6
rough_w_energy = 80e9
w_term = 2 * mean_x * (muon_energy / rough_w_energy)**2
width = constants['reduced Planck constant in eV s'][0] / (lifetime_us*1e-6)

print(f'Input muon lifetime: {lifetime_us:.6f} microseconds')
print(f'Muon rest energy: {muon_energy:.2f} eV')
print(f'Muon width: {width:.7e} eV')
print(f'Electron/muon mass ratio: {ratio:.9f} (dimensionless)')
print(f'rho: {rho:.8e} (dimensionless)')
print(f'Phase-space factor F: {factor:.9f} (dimensionless)')
print(f'Inverse alpha at zero: {1/alpha_zero:.6f} (dimensionless)')
print(f'Inverse alpha, one-loop run: {inverse_running:.4f} (dimensionless)')
print(f'Inverse alpha used: {inverse_used:.1f} (dimensionless)')
print(f'alpha(m_mu)/pi: {a:.8e} (dimensionless)')
print(f'H1 from full integrals: {h1:.7f} (dimensionless)')
print(f'H1 small-mass expansion: {h1_series:.7f} (dimensionless)')
print(f'H1 light-electron limit: {h1_limit:.7f} (dimensionless)')
print(f'Mass ratio in limit test: {small_ratio:.4f} (dimensionless)')
print(f'H1 in limit test: {h1_small:.7f} (dimensionless)')
print(f'H2 supplied: {h2:.3f} (dimensionless)')
print(f'Rate, phase-space term: {(factor-1)*1e6:.3f} ppm')
print(f'Rate, one-loop term: {one_term*1e6:.3f} ppm')
print(f'Electron-mass part of one-loop: {(h1-h1_limit)*a*1e6:.3f} ppm')
print(f'Rate, two-loop term: {two_term*1e6:.3f} ppm')
print(f'Rate, sum of QED terms: {sum_running*1e6:.3f} ppm')
print(f'G without corrections: {g_bare:.8e} eV angstrom^3')
print(f'G after phase space: {g_phase:.8e} eV angstrom^3')
print(f'G after one loop: {g_one:.8e} eV angstrom^3')
print(f'G final: {g_final:.8e} eV angstrom^3')
print(f'G final converted: {g_natural:.8e} eV^-2')
print(f'G shift, phase space: {(g_phase/g_bare-1)*1e6:.3f} ppm')
print(f'G shift, one loop: {(g_one/g_phase-1)*1e6:.3f} ppm')
print(f'G shift, two loops: {(g_final/g_one-1)*1e6:.3f} ppm')
print(f'G total shift: {(g_final/g_bare-1)*1e6:.3f} ppm')
print(f'Tabulated G: {g_table:.8e} eV^-2')
print(f'Final G minus tabulated G: {difference:.3f} ppm')
print(f'H2 for alpha(0): {h2_zero:.4f} (dimensionless)')
print(f'One-loop term with alpha(0): {h1*a_zero*1e6:.3f} ppm')
print(f'Two-loop term with alpha(0): {h2_zero*a_zero**2*1e6:.3f} ppm')
print(f'QED sum with alpha(0): {sum_zero*1e6:.3f} ppm')
print(f'G error if schemes are mixed: {(g_mixed/g_final-1)*1e6:.3f} ppm')
print(f'Rate change for H2 + 0.1: {0.1*a**2*1e6:.3f} ppm')
print(f'G change for H2 + 0.1: {-0.05*a**2*1e6:.3f} ppm')
print(f'Rough W rest energy: {rough_w_energy:.1e} eV')
print(f'W correction to rate: {w_term*1e6:.2f} ppm')
print('all good')
```

Printed output:

```
Input muon lifetime: 2.196981 microseconds
Muon rest energy: 105658375.50 eV
Muon width: 2.9959838e-10 eV
Electron/muon mass ratio: 0.004836332 (dimensionless)
rho: 2.33901043e-05 (dimensionless)
Phase-space factor F: 0.999812949 (dimensionless)
Inverse alpha at zero: 137.035999 (dimensionless)
Inverse alpha, one-loop run: 135.9046 (dimensionless)
Inverse alpha used: 135.9 (dimensionless)
alpha(m_mu)/pi: 2.34223610e-03 (dimensionless)
H1 from full integrals: -1.8079265 (dimensionless)
H1 small-mass expansion: -1.8079253 (dimensionless)
H1 light-electron limit: -1.8098022 (dimensionless)
Mass ratio in limit test: 0.0010 (dimensionless)
H1 in limit test: -1.8096851 (dimensionless)
H2 supplied: 6.743 (dimensionless)
Rate, phase-space term: -187.051 ppm
Rate, one-loop term: -4234.591 ppm
Electron-mass part of one-loop: 4.393 ppm
Rate, two-loop term: 36.993 ppm
Rate, sum of QED terms: -4197.598 ppm
G without corrections: 8.94220753e-14 eV angstrom^3
G after phase space: 8.94304397e-14 eV angstrom^3
G after one loop: 8.96203939e-14 eV angstrom^3
G final: 8.96187292e-14 eV angstrom^3
G final converted: 1.16637814e-23 eV^-2
G shift, phase space: 93.539 ppm
G shift, one loop: 2124.044 ppm
G shift, two loops: -18.574 ppm
G total shift: 2199.165 ppm
Tabulated G: 1.16637870e-23 eV^-2
Final G minus tabulated G: -0.482 ppm
H2 for alpha(0): 0.3169 (dimensionless)
One-loop term with alpha(0): -4199.487 ppm
Two-loop term with alpha(0): 1.710 ppm
QED sum with alpha(0): -4197.777 ppm
G error if schemes are mixed: -17.319 ppm
Rate change for H2 + 0.1: 0.549 ppm
G change for H2 + 0.1: -0.274 ppm
Rough W rest energy: 8.0e+10 eV
W correction to rate: 1.05 ppm
all good
```
